# Valley splitting at a sharp Si/SiO2 barrier: linearity in field

**Result and its regime**

Let silicon occupy $z>0$, with a high, abrupt barrier at $z=0$. Two equivalent conduction valleys lie at $\pm k_0$ along the normal, both with normal mass $m$. An electron in silicon has the smooth potential energy $V(z)$. In a wide inversion layer the interface splits the lowest subband by

$$
\Delta=2|t|\,\langle V'\rangle ,\qquad \Delta=2|t|\,eF\ \text{ in a uniform field }F. \tag{1}
$$

Here $t$ is a complex length that describes how the interface converts one valley into the other. It does not depend on the field, so the splitting is proportional to $F$, unless $t$ is so small that higher-order terms dominate.

Effective-mass theory supplies this proportionality but not the value of $t$, which depends on structure at the scale of atomic layers. For a two-valley chain with layer spacing $a$, valley phase $\varphi=k_0a$ ($0<\varphi<\pi$), and the same hopping on both sides of a sharp step,

$$
2|t|=\frac{a}{\sin\varphi},\qquad \Delta=\frac{eFa}{\sin\varphi}, \tag{2}
$$

independent of the barrier height.

Both results are of leading order. The layer must be much wider than $a$, $1/k_0$ and $a/\sin\varphi$, so that the smooth potential itself does not couple the valleys; the last length matters near $\varphi=\pi$, where the valleys approach each other across the zone edge. It must also be much wider than the interface lengths introduced in (9). This excludes an interface with a bound state close to threshold, for which those lengths become very large and the proportionality to $F$ fails. The subband energy must be small compared with the barrier height and the bandwidth. The interface is flat, and the oxide field, image force, exchange and disorder are left out. The image force is not a small omission: for a single electron at Si/SiO2 the unscreened classical image energy, about $15\ \mathrm{meV\,nm}/z$, lowers the hard-wall $\langle V'\rangle$ to about $0.5\,eF$ at 10 MV/m and $0.24\,eF$ at 1 MV/m, and raises the local power of $F$ to between 1.2 and 1.4, so proportionality to the applied field is then lost. Energies are in meV and lengths in nm, because a field of 1 MV/m exerts a force of 1 meV/nm on an electron.

**A chain with two valleys**

Let $\psi_n$ be the amplitude on layer $n$, at $z=na$. The chain equation is

$$
u(\psi_{n+2}+\psi_{n-2})+v(\psi_{n+1}+\psi_{n-1})+(\epsilon_s+V_n)\psi_n=E\psi_n, \tag{3}
$$

with $v=-4u\cos\varphi$, $\epsilon_s=2u+4u\cos^2\varphi$ and $u>0$. For $V_n=0$, a wave $e^{ipn}$ has energy $2u\cos2p+2v\cos p+\epsilon_s$. Using $\cos2p=2\cos^2p-1$, this becomes

$$
\varepsilon(p)=4u(\cos p-\cos\varphi)^2, \tag{4}
$$

which has minima of zero energy at $p=\pm\varphi$. Near the first, put $p=\varphi+q$. Then $\cos p-\cos\varphi=-q\sin\varphi-\tfrac12q^2\cos\varphi+O(q^3)$. Squaring gives $q^2\sin^2\varphi+q^3\sin\varphi\cos\varphi$. Define $h=\hbar^2/2m$ and choose $4u\sin^2\varphi=h/a^2$ to obtain the mass $m$. Near the two valleys,

$$
\varepsilon=\frac{h}{a^2}\left(q^2\pm q^3\cot\varphi\right)+O(q^4). \tag{5}
$$

The cubic sign reverses because $\varepsilon(p)$ is even. Now write

$$
\psi_n=e^{i\varphi n}G_+(na)+e^{-i\varphi n}G_-(na). \tag{6}
$$

For slowly varying envelopes $q\to-ia\,\partial_z$, hence $q^2\to-a^2\partial_z^2$ and $q^3\to ia^3\partial_z^3$. The envelope equations in silicon are

$$
-hG_\pm''\pm i\gamma G_\pm'''+VG_\pm=EG_\pm,\qquad \gamma=ha\cot\varphi. \tag{7}
$$

The cubic term must be kept: at the interface it contributes at the same order as the valley splitting.

**The interface as a length matrix**

Within a few layers of the interface, $E$ and $V$ are negligible on the silicon side. The envelopes are then straight lines,

$$
G_\pm=A_\pm+B_\pm z. \tag{8}
$$

These are four constants. Decay into the barrier imposes two conditions and leaves two free amplitudes, so generically

$$
A=\ell B,\qquad
\ell=\begin{pmatrix}\ell_{++}&\ell_{+-}\\ \ell_{-+}&\ell_{--}\end{pmatrix}. \tag{9}
$$

The entries of $\ell$ are lengths, computed at zero field.

Two symmetries restrict them. The Hamiltonian is real, so $\psi^*$ is also a solution, with $A_\pm$ replaced by $A_\mp^*$ and $B_\pm$ by $B_\mp^*$. Hence $\ell_{--}=\ell_{++}^*$ and $\ell_{-+}=\ell_{+-}^*$.

The second is current conservation. For one valley, subtract from $G^*$ times the kinetic terms of (7) the complex conjugate of that product. The result is the derivative of

$$
-h(G^*G'-GG^{*\prime})\pm i\gamma(G^*G''+GG^{*\prime\prime}-|G'|^2). \tag{10}
$$

A decaying barrier solution carries no current, so the sum of (10) over the valleys vanishes. Products of different valleys oscillate with $n$ and cannot cancel this constant part. For the lines (8), $G''=0$ and $G^*G'-GG^{*\prime}=2i\,\mathrm{Im}(A^*B)=-2i\,\mathrm{Im}(B^*A)$. Therefore

$$
2h\,\mathrm{Im}(B^\dagger\ell B)=\gamma\left(|B_+|^2-|B_-|^2\right). \tag{11}
$$

This holds for every $B$, so the anti-Hermitian part of $\ell$ is diagonal with entries $\pm i\gamma/2h=\pm\tfrac{i}{2}a\cot\varphi$. With $d=\mathrm{Re}\,\ell_{++}$ and $t=\ell_{+-}$,

$$
\ell=\ell_H+\frac{ia\cot\varphi}{2}\begin{pmatrix}1&0\\0&-1\end{pmatrix},\qquad
\ell_H=\begin{pmatrix}d&t\\t^*&d\end{pmatrix}. \tag{12}
$$

**Energy shift of the subband**

Let $f$ be the real, normalized ground envelope for a hard wall, without the cubic term:

$$
-hf''+Vf=E_0f,\qquad f(0)=0,\qquad \int_0^\infty f^2dz=1. \tag{13}
$$

Multiply (7) by $f$, subtract $G_\pm$ times (13), and integrate over silicon:

$$
-h\int_0^\infty(fG_\pm''-G_\pm f'')dz\pm i\gamma\int_0^\infty fG_\pm'''dz
=(E-E_0)\int_0^\infty fG_\pm dz. \tag{14}
$$

The first integral is $[fG_\pm'-G_\pm f']_0^\infty=G_\pm(0)f'(0)$, since $f(0)=0$ and everything vanishes at infinity. To leading order $G_\pm=b_\pm f$ inside the well. Its slope at the interface gives $B_\pm=b_\pm f'(0)$, and (9) then gives $G_\pm(0)=f'(0)(\ell b)_\pm$.

In the cubic integral, insert $G_\pm=b_\pm f$ and integrate by parts:

$$
\int_0^\infty ff'''dz=[ff'']_0^\infty-\int_0^\infty f'f''dz=\tfrac12f'(0)^2. \tag{15}
$$

With $\delta E=E-E_0$, equation (14) becomes

$$
\delta E\,b_\pm=-hf'(0)^2\left[(\ell b)_\pm\mp\frac{i\gamma}{2h}b_\pm\right]
=-hf'(0)^2(\ell_Hb)_\pm. \tag{16}
$$

The cubic dispersion has removed the anti-Hermitian part of $\ell$. Without that term the energies can still come out real but are wrong: for the sharp step treated below, the full $\ell$ has eigenvalues $d\pm a/2$, which would give $eFa$ in place of $eFa/\sin\varphi$. The eigenvalues of $\ell_H$ are $d\pm|t|$, so

$$
\delta E=-hf'(0)^2(d\pm|t|),\qquad \Delta=2|t|\,hf'(0)^2. \tag{17}
$$

The diagonal length $d$ moves both levels together: a positive $d$ acts like a wall displaced into the oxide, which lowers the energy. The two valley combinations see walls displaced by different amounts, $d+|t|$ and $d-|t|$.

**Force balance**

It remains to find $f'(0)^2$. Multiply the equation in (13) by $2f'$:

$$
-h(f'^2)'+V(f^2)'=E_0(f^2)'. \tag{18}
$$

Integrate from zero to infinity. The first term gives $+hf'(0)^2$. The second, by parts, gives $-\int V'f^2dz$, because $f$ vanishes at both ends. The right side gives zero. Hence

$$
hf'(0)^2=\int_0^\infty V'f^2dz=\langle V'\rangle . \tag{19}
$$

Substitution in (17) proves (1). In a stationary state, the force with which the field presses the electron against the wall equals the wall's reaction, and that reaction is measured by the squared slope of the envelope. For $V=eFz$ the force is $eF$ whatever the mass or the width of the state.

**The coefficient for a sharp step**

Let the site energy be $U$ for $n\le-1$ and zero for $n\ge0$, with unchanged hopping. At threshold, a barrier solution $\mu^n$ satisfies $4u(\cos p-\cos\varphi)^2=-U$ with $\mu=e^{ip}$, so

$$
\mu+\mu^{-1}=2\cos\varphi\pm2i\sqrt{U/4u}. \tag{20}
$$

Each sign gives a reciprocal pair of roots. Neither lies on the unit circle, since there $\mu+\mu^{-1}$ would be real. Decay toward $n\to-\infty$ selects the root with $|\mu|>1$. The selected roots $\mu_1,\mu_2$ for the two signs are complex conjugates.

Equation (3) couples sites up to two layers apart. The barrier equations, at $n\le-1$, fix the barrier form for $n\le1$. The silicon equations, at $n\ge0$, fix the silicon form for $n\ge-2$. The two forms must agree at $n=-2,-1,0,1$. Let $T\psi_n=\psi_{n+1}$ and $P(T)=(T-\mu_1)(T-\mu_2)$. This operator annihilates any barrier solution, so agreement is equivalent to $P(T)\psi_n=0$ at $n=-2$ and $n=-1$, with the silicon form inserted.

Put $s=\sin\varphi$, $w=e^{i\varphi}$ and $\beta_\pm=aB_\pm$. Since $T^jw^n(A_++\beta_+n)=w^{n+j}(A_++\beta_+n+\beta_+j)$,

$$
P(T)\,w^n(A_++\beta_+n)=w^n\left[P(w)(A_++\beta_+n)+\beta_+wP'(w)\right]. \tag{21}
$$

The other valley has $w^*$ in place of $w$. The coefficients of $P$ are real, so $P(w^*)=P(w)^*$; write $P=P(w)$. Let $D_\pm$ be the square brackets at $n=-1$; at $n=-2$ they are $D_+-P\beta_+$ and $D_--P^*\beta_-$. The two conditions are

$$
w^{-1}D_++wD_-=0, \tag{22}
$$

$$
w^{-2}(D_+-P\beta_+)+w^2(D_--P^*\beta_-)=0. \tag{23}
$$

From (22), $D_-=-w^{-2}D_+$. Inserting this in (23) gives $(w^{-2}-1)D_+=w^{-2}P\beta_++w^2P^*\beta_-$. Because $w^{-2}-1=-2isw^{-1}$,

$$
D_+=\frac{i}{2s}\left(w^{-1}P\beta_++w^3P^*\beta_-\right). \tag{24}
$$

By definition $D_+=P(A_+-\beta_+)+wP'(w)\beta_+$. Solving for $A_+$, the part proportional to $\beta_-$ gives

$$
t=\frac{ia}{2\sin\varphi}\,e^{3i\varphi}\,\frac{P^*}{P},\qquad |t|=\frac{a}{2\sin\varphi}. \tag{25}
$$

Here $P\ne0$, since its roots lie outside the unit circle. The barrier height enters $t$ through a phase alone, and (2) follows.

**Why the barrier height cancels**

The cancellation is easy to see for a barrier that is weak on the scale of the bandwidth but still much higher than the subband energy. Let $f$ now be the envelope of a finite barrier with equal masses, and take $V(0)=0$. Repeating (18) over all $z$ leaves no boundary term, and the total mean force vanishes:

$$
Uf(0)^2=\int_0^\infty V'f^2dz. \tag{26}
$$

Doubling the barrier halves the density at the interface. When the envelope decays slowly over a layer, first-order perturbation theory gives the intervalley matrix element

$$
M=Uaf(0)^2\sum_{n\le-1}e^{-2i\varphi n}
=Uaf(0)^2\frac{e^{2i\varphi}}{1-e^{2i\varphi}},\qquad
|M|=\frac{Uaf(0)^2}{2\sin\varphi}. \tag{27}
$$

The slow decay makes the sum converge. The splitting is $2|M|$, and (26) turns it into $eFa/\sin\varphi$, in agreement with (2). A higher step scatters more strongly, but the electron touches it less.

If $a\to0$ at fixed $k_0$ and $m$, then $a/\sin\varphi\to1/k_0$ and $\Delta\to eF/k_0$. This is the continuum estimate for a step acting on plane-wave valleys.

**Numbers for a uniform field**

Take round parameters of silicon size: $m=0.9$ electron masses, $a=0.136$ nm, $\varphi=0.85\pi/2=1.335$ and $U=3000$ meV. Then $h=42.33$ meV nm² and $a/\sin\varphi=0.1399$ nm. At $F=10$ MV/m,

$$
\Delta=(10\ \mathrm{meV/nm})(0.1399\ \mathrm{nm})=1.40\ \mathrm{meV}, \tag{28}
$$

or 16.2 K after division by Boltzmann's constant. Direct diagonalization of the chain also gives 1.40 meV; it exceeds the formula by 0.05% of the formula value. The continuum estimate, with $k_0=9.82$ nm⁻¹, would give 1.02 meV, so the layer spacing matters here.

The state is indeed wide. Its natural length is $(h/eF)^{1/3}=1.62$ nm, many times $a$ and $1/k_0$. The hard-wall energy is 37.8 meV, and the parameter neglected near the interface is $E_0a^2/h=37.8\times0.136^2/42.33=0.017$. It scales as $F^{2/3}$, because $E_0$ does. From 1 to 40 MV/m the deviation from (2) rises from 0.012% to 0.11%, a factor of about 9, where $F^{2/3}$ alone would give 12. The corrections thus fade at low field, though these data do not isolate a single power.

At 2 MV/m, barriers of 300, 1000, 3000 and 10000 meV give splittings between 0.2794 and 0.2798 meV, against 0.2797 meV from the formula. The barrier height changes by a factor of 33 and the splitting by about 0.1%.

**What the interface can change**

Equation (2) belongs to an idealized junction. Raising the energy of the first silicon layer by 500 meV changes $2|t|$ from 0.1399 to 0.0394 nm, a reduction to 28%. Diagonalization then gives 0.0394 meV at 1 MV/m and 0.158 meV at 4 MV/m, so the splitting remains proportional to the field. This needs $t\ne0$: with about 613 and 88 meV added on the first two layers $t$ vanishes, and the small remaining splitting grows as $F^{5/3}$. Real SiO2 differs from silicon in bonding and band structure as well as in site energy, and the chain does not predict its $t$.

Atomic steps act through the phase of $t$. Move the interface by $j$ layers and measure position from the new interface. The envelopes acquire factors $e^{\pm i\varphi j}$, so in the original coordinates $t$ becomes $te^{-2i\varphi j}$. Suppose a lateral state covers two terraces equally, one layer apart, and is not reshaped by the step. Its mean coupling is multiplied by the factor

$$
\tfrac12\left|1+e^{-2i\varphi}\right|=|\cos\varphi|=\frac{|v|}{4u}
=\frac{565.1}{4\times605.2}=0.233. \tag{29}
$$

The state keeps its shape only if the lateral confinement energy is well above the energy offset $eFa$ between the terraces, 1.4 meV at 10 MV/m. For a harmonic dot centred on the step, with lateral mass 0.19, the factor is 0.235 at $\hbar\omega=10$ meV but 0.33 at 3 meV and 0.60 at 1 meV, because the lowest state moves to the lower terrace. If the sharing between terraces changes with the field, $t$ is replaced by a field-dependent average and strict proportionality is lost.

**Which field in an inversion layer?**

In a self-consistent layer the field varies across the electron density, and (1) selects its average. Consider a layer cold enough that only the lowest subband is occupied, with areal density $N_{\rm inv}$, and a depletion charge of areal density $N_{\rm dep}$ spread so deeply that its field is constant across the layer. Let $Q(z)=\int_0^zf^2dz'$. Gauss's law in the Hartree approximation gives

$$
V'(z)=\frac{e^2}{\epsilon_0\epsilon_r}\left[N_{\rm dep}+N_{\rm inv}(1-Q)\right]. \tag{30}
$$

Since $f^2=Q'$, the average of $Q$ is $\int_0^\infty QQ'dz=\tfrac12$, whatever the shape of the envelope. Thus

$$
\Delta=2|t|\frac{e^2}{\epsilon_0\epsilon_r}\left(N_{\rm dep}+\tfrac12N_{\rm inv}\right)
=2|t|\,e\,\frac{F_s+F_{\rm dep}}2, \tag{31}
$$

where $F_s$ is the surface field on the silicon side and $F_{\rm dep}$ the part due to depletion charge. The splitting is proportional to the mean field. If $N_{\rm inv}$ is varied at fixed $N_{\rm dep}$, it is linear in the surface field with an offset, and not proportional to it.

For $\epsilon_r=12$, $N_{\rm dep}=1\times10^{15}$ m⁻² and $N_{\rm inv}=4\times10^{15}$ m⁻², the surface field is 7.54 MV/m and the mean field is $(1+2)/(1+4)=0.6$ of it, or 4.524 MV/m. The formula gives $0.1399\times4.524=0.633$ meV. Diagonalization in the self-consistent potential, with the density averaged over the two valley states, also gives 0.633 meV. Using the surface field would give 1.05 meV, which is 67% above the diagonalized value. The numerical output below lists these comparisons in full.

## Values computed for the example and the checks

```
mass: 0.90 electron masses
layer spacing a: 0.136 nm
valley phase phi: 1.33518 rad
valley wave number k0: 9.8175 1/nm
hbar^2/(2m): 42.333 meV nm^2
hopping u: 605.17 meV
hopping v: -565.10 meV
barrier height: 3000 meV
|l_offdiag| from recursion: 0.06993 nm
Re l_diag from recursion: 0.24983 nm
Im l_diag from recursion: 0.01633 nm
a/|sin phi|: 0.13986 nm
Airy length at 10 MV/m: 1.6177 nm
hard-wall energy at 10 MV/m: 37.823 meV
hard-wall (h f'(0)^2) at 10 MV/m: 10.00000 meV/nm
finite-barrier f(0)^2 at 10 MV/m: 0.003333 1/nm
finite-barrier U f(0)^2 at 10 MV/m: 9.99801 meV/nm
F=1 MV/m: diagonalized 0.13988 meV, formula 0.13986 meV, deviation 0.012 %
F=2 MV/m: diagonalized 0.27978 meV, formula 0.27973 meV, deviation 0.019 %
F=5 MV/m: diagonalized 0.69956 meV, formula 0.69932 meV, deviation 0.033 %
F=10 MV/m: diagonalized 1.39935 meV, formula 1.39864 meV, deviation 0.051 %
F=20 MV/m: diagonalized 2.79941 meV, formula 2.79729 meV, deviation 0.076 %
F=40 MV/m: diagonalized 5.60084 meV, formula 5.59458 meV, deviation 0.112 %
local power of F between 1 and 2 MV/m: 1.00010
main result at 10 MV/m: 1.3986 meV = 16.231 K
F=2 MV/m, barrier 300 meV: splitting 0.27945 meV
F=2 MV/m, barrier 1000 meV: splitting 0.27974 meV
F=2 MV/m, barrier 10000 meV: splitting 0.27979 meV
energy added on first silicon layer: 500 meV
changed interface 2|l_offdiag|: 0.03940 nm
changed interface, F=1 MV/m: diagonalized 0.03942 meV, formula 0.03940 meV
changed interface, F=4 MV/m: diagonalized 0.15780 meV, formula 0.15759 meV
relative permittivity: 12.0
depletion density: 1.0e+15 1/m^2
inversion density: 4.0e+15 1/m^2
surface field: 7.5396 MV/m
mean field: 4.5238 MV/m
Hartree layer, diagonalized splitting: 0.63290 meV
Hartree layer, formula with mean field: 0.63272 meV
Hartree layer, formula with surface field: 1.05453 meV
```
